# Why Random Interface Dipoles Scatter Long Wavelengths Less Than Isolated Charges, part 1

(Sections cited here and not found follow in the second part.)

## From random charges to random dipoles

In a model silicon channel at 300 K, under 0.8 nm of SiO2 and 3 nm of HfO2, the squared matrix element of an interface dipole is 0.044 times that of an isolated charge when the electron's wavevector changes by 0.1 nm⁻¹. When it changes by 0.8 nm⁻¹ the ratio is 0.25. A dipole is thus the weaker scatterer at long wavelength, but the ratio has risen by a factor of 5.6, whereas a law proportional to the square of the wavevector would give 64. Two things need explaining: where a squared wavevector comes from, and why this stack does not show it fully.

Let electrons move freely in a plane of area \(A\), with states \(e^{i\mathbf k\cdot\mathbf r}/\sqrt A\), effective mass \(m\) and energy \(E=\hbar^2k^2/2m\). A static scatterer conserves energy, so an electron turned through an angle \(\theta\) keeps its wavevector length. The transfer \(\mathbf q=\mathbf k'-\mathbf k\) then obeys

\[
q^2=2k^2-2k^2\cos\theta=4k^2\sin^2(\theta/2),\qquad q=2k\sin(\theta/2).
\]

One scatterer at lateral position \(\mathbf r_j\) contributes the potential energy \(V(\mathbf r-\mathbf r_j)\), whose transform is \(V(q)=\int V(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^2r\), in eV nm². An electron in a potential \(\varphi\) has energy \(-e\varphi\). Since squared magnitudes are needed below, I drop this common sign and write \(V=e\varphi\). For \(N_{\rm tot}=NA\) equal scatterers the matrix element is

\[
\langle\mathbf k'|V|\mathbf k\rangle=\frac{V(q)}{A}\sum_j e^{-i\mathbf q\cdot\mathbf r_j}.
\]

Random here means that the positions are independent and uniformly distributed. The squared sum has \(N_{\rm tot}\) terms with equal indices, each equal to one. Every term with unequal indices averages to \(|\langle e^{-i\mathbf q\cdot\mathbf r}\rangle|^2\), which vanishes for a nonzero \(\mathbf q\) allowed by a periodic area. Hence

\[
\left\langle\Big|\sum_j e^{-i\mathbf q\cdot\mathbf r_j}\Big|^2\right\rangle=N_{\rm tot},\qquad
\langle|\langle\mathbf k'|V|\mathbf k\rangle|^2\rangle=\frac{N|V(q)|^2}{A}.
\]

In the Born approximation, where the transition probability is proportional to this square, the scatterers therefore act one by one. The comparison of charges with dipoles at equal density reduces to a comparison of \(|V_C|^2\) with \(|V_D|^2\).

For a dipole, "one scatterer" means a bound pair: both charges share the same lateral position. Let their separate couplings be \(v_+\) and \(v_-\). A bound pair gives \(|v_+-v_-|^2\), because the two amplitudes carry the same phase and subtract before squaring. If the positive and negative charges were placed independently, their cross term would average to zero and the result per pair would be \(|v_+|^2+|v_-|^2\). Overall neutrality is therefore not enough to weaken long-wavelength scattering; the charges must cancel within groups much smaller than \(1/q\), of which a bound pair is the simplest.

Take first a uniform medium of permittivity \(\varepsilon\), with a charge \(e\) at height \(d\) above the electron plane and no screening by the electrons. After a lateral Fourier transform, Poisson's equation reads

\[
\varepsilon\left(q^2\varphi-\frac{d^2\varphi}{dz^2}\right)=e\,\delta(z-d).
\]

Away from the charge the decaying solution is \(\varphi=Ce^{-q|z-d|}\). Its slope jumps by \(-2qC\) at the charge, so integrating the equation across that point gives \(2\varepsilon qC=e\). At the electron plane \(z=0\),

\[
V_C(q)=\frac{e^2}{2\varepsilon q}e^{-qd}.
\]

Now put a pair of length \(l\) normal to the plane, centred at the same height, with the positive charge nearer the electrons. Subtracting the two contributions gives

\[
V_D=\frac{e^2}{2\varepsilon q}\left[e^{-q(d-l/2)}-e^{-q(d+l/2)}\right]
=2\sinh\!\left(\frac{ql}{2}\right)V_C .
\]

Since \(2\sinh(x/2)=x+x^3/24+\cdots\), the squared ratio is

\[
\frac{|V_D|^2}{|V_C|^2}=(ql)^2\left[1+\frac{(ql)^2}{12}+\cdots\right].
\]

This is the additional squared-wavevector factor. One power of \(q\) in the amplitude comes from the difference between two nearly equal exponentials, and the probability contains its square. Reversing the dipole changes the sign of the amplitude and leaves the probability unchanged.

The factor is relative to a charge. It does not mean that the unscreened dipole probability itself goes as \(q^2\). For small \(qd\), the charge has \(|V_C|^2\propto1/q^2\), while \(V_D\) tends to the constant \(e^2l/2\varepsilon\). Real space shows the same thing. At lateral distance \(r\), the difference of two Coulomb potentials a short distance \(l\) apart is

\[
\varphi_D(r)\simeq\frac{e}{4\pi\varepsilon}\frac{l\,d}{(r^2+d^2)^{3/2}}.
\]

It falls as \(1/r^3\), so its integral over the plane is finite; using \(\int_0^\infty 2\pi r\,d\,(r^2+d^2)^{-3/2}dr=2\pi\), it equals \(el/2\varepsilon\). The potential of a charge falls as \(1/r\), its plane integral diverges, and this divergence appears as \(1/q\).

A gate stack has several permittivities, and the mobile electrons screen. Let \(z\) point upward from the SiO2/high-k interface at \(z=0\). The high-k layer lies above it, the oxide of thickness \(t\) below it, and silicon below the oxide. Their relative permittivities are \(\kappa_h,\kappa_o,\kappa_s\). The electrons form a thin sheet in the silicon at \(z_{\rm ch}\). All layers are laterally uniform.

Screening is taken as linear and static in the mean field: a local electron energy \(V\) lowers the electron density by \(\Pi(q)V\). The sign-reversed \(V\) used here obeys the same linear law, with an induced charge that opposes the source. Writing \(g=e^2/\varepsilon_0\), a unit source at \(z'\) above the sheet gives

\[
-(\kappa V')'+\kappa q^2V
=g\left[\delta(z-z')-\Pi V_{\rm ch}\,\delta(z-z_{\rm ch})\right],
\]

where a prime on \(V\) or on a bracket is a derivative in \(z\), and \(V_{\rm ch}=V(z_{\rm ch})\).

To find \(V_{\rm ch}\) for every source height at once, introduce a source-free solution \(u(z)\) above the sheet. It satisfies \((\kappa u')'=\kappa q^2u\) and the same condition at the top of the stack as \(V\), and is normalized to \(u(0)=1\). Multiply the equation for \(V\) by \(u\), subtract \(V\) times the equation for \(u\), and integrate from just above the sheet to the top. The \(q^2\) terms cancel, leaving

\[
\left[-u\kappa V'+V\kappa u'\right]_{z_{\rm ch}^+}^{\rm top}=g\,u(z').
\]

The upper limit contributes zero because \(u\) and \(V\) obey the same homogeneous condition there. The lower limit gives

\[
u_{\rm ch}\,\kappa V'(z_{\rm ch}^+)-V_{\rm ch}\,\kappa u'(z_{\rm ch}^+)=g\,u(z').
\]

Below the sheet, deep silicon requires \(V=V_{\rm ch}e^{q(z-z_{\rm ch})}\), so \(\kappa V'=\kappa_sqV_{\rm ch}\) there. Integrating across the electron sheet adds \(g\Pi V_{\rm ch}\), and therefore \(\kappa V'(z_{\rm ch}^+)=(\kappa_sq+g\Pi)V_{\rm ch}\). With \(Y_{\rm ch}=-\kappa u'/u\) just above the sheet,

\[
V_{\rm ch}=\frac{g\,u(z')}{u_{\rm ch}\left[\kappa_sq+Y_{\rm ch}+g\Pi(q)\right]}.
\]

The source height enters through the numerator alone. Place the reference charge at the interface. Give the dipole a positive charge at \(-l_o\) in the oxide and a negative charge at \(l_h\) in the high-k layer. The common denominator cancels:

\[
\frac{V_D}{V_C}=u(-l_o)-u(l_h).
\]

Screening changes both couplings but not their ratio. The same holds for a channel of finite thickness, provided that its electrons lie below every source. At a plane between sources and electrons, the linear response of everything below fixes the ratio of \(\kappa V'\) to \(V\), independently of the source. All potentials below that plane are proportional to its \(V\), and so is their average over the electron density. A finite-difference solution of Poisson's equation agreed with this ratio within 0.2% for \(q=0.1,0.4,1.0\) nm⁻¹ and arms of 0.1 and 0.3 nm, both for a sheet and for a spread channel.

It remains to find \(u\) near the interface. Define \(Y_{\rm top}=-\kappa_hu'(0^+)\), which describes everything above. The quantity \(\kappa u'\) is continuous at the interface, so the slope on the oxide side is \(-Y_{\rm top}/\kappa_o\). In each material \(u''=q^2u\), and the initial value and slope give

\[
u(-l_o)=\cosh ql_o+\frac{Y_{\rm top}}{\kappa_oq}\sinh ql_o,\qquad
u(l_h)=\cosh ql_h-\frac{Y_{\rm top}}{\kappa_hq}\sinh ql_h .
\]

Subtract them and expand for arms much shorter than \(1/q\). The leading term is

\[
\frac{V_D}{V_C}\simeq Y_{\rm top}\left(\frac{l_o}{\kappa_o}+\frac{l_h}{\kappa_h}\right)
=\frac{Y_{\rm top}}{\kappa_h}L,\qquad
L=l_h+\frac{\kappa_h}{\kappa_o}l_o .
\]

The difference of the two hyperbolic cosines adds \(q^2(l_o^2-l_h^2)/2\), which vanishes for equal arms and is otherwise of higher order. The lever \(L\) weights the oxide arm more heavily because the same displacement makes a larger field where the permittivity is smaller. With both arms equal to 0.1 nm, \(\kappa_h=20\) and \(\kappa_o=3.9\),

\[
L=0.1+\frac{20}{3.9}(0.1)=0.613\ {\rm nm},
\]

about three times the geometrical length. This value is illustrative: it assumes bulk permittivities and an abrupt interface over atomic distances, and a gradual change of permittivity would alter \(L\) and the ratios computed from it.

If the high-k layer continues upward without a gate, then \(u=e^{-qz}\) above the interface and \(Y_{\rm top}=\kappa_hq\). To leading order in the short arms, the result is

\[
\frac{|V_D|^2}{|V_C|^2}=(qL)^2 .
\]

The finite-difference solution, with the gate moved to 30 nm and the ratio taken at 0.2 and 0.4 nm⁻¹, gave an exponent of 2.0005.

Screening changes the separate laws while keeping this ratio. At long wavelength without a gate, \(u_{\rm ch}\to1\) and \(Y_{\rm ch}\to\kappa_hq\), so

\[
V_C\simeq\frac{g}{(\kappa_s+\kappa_h)q+g\Pi},\qquad V_D\simeq qL\,V_C .
\]

With \(\Pi=0\), the probabilities go as \(1/q^2\) for charges and as a constant for dipoles. With a nonzero \(\Pi\), the charge coupling tends to \(1/\Pi\), so the charge probability becomes constant and the dipole probability goes as \(q^2\).

Without a gate, a bound normal dipole at the interface scatters with \((qL)^2\) times the squared coupling of a charge, and linear screening by the channel electrons leaves this ratio unchanged. It remains to explain why the stack of the example does not show the squared wavevector fully, and to find the scattering rates and mobilities.
